\section*{In-plane mass of a quantum-well subband from the Hellmann-Feynman theorem}

\section{The question and the model}

An electron held in a thin GaAs layer between AlGaAs barriers moves freely along the layer. Its wave function leaks into the barriers, where the effective mass is larger. A calculation of subband filling or cyclotron motion needs one mass for the in-plane motion, so the two material masses must be combined.

Let $z$ be the growth direction, and let the band edge $V(z)$ and the mass $m(z)$ depend on $z$ alone. Both are taken as independent of energy, and the band is isotropic and parabolic in each material. The envelope function obeys
\begin{equation}
-\frac{\hbar^2}{2}\nabla\cdot\left(\frac{1}{m(z)}\nabla\Psi\right)+V(z)\Psi=E\Psi .
\end{equation}
This ordering of mass and derivatives is the BenDaniel-Duke choice. Insert $\Psi=e^{i(k_xx+k_yy)}\psi(z)$. Since $m$ does not depend on $x$ or $y$, the in-plane derivatives give $-k^2/m(z)$, with $k^2=k_x^2+k_y^2$. What remains is
\begin{equation}
H(k)\psi=E\psi,\qquad
H(k)=-\frac{\hbar^2}{2}\frac{d}{dz}\frac1{m}\frac{d}{dz}+V+\frac{\hbar^2k^2}{2m(z)} .
\label{eq:H}
\end{equation}
The last term cannot be taken outside as a constant: it is larger in the material with the smaller mass.

Integrate (\ref{eq:H}) over a short interval around an interface. The terms without derivatives are finite and contribute nothing as the interval shrinks, so $\psi'/m$ is continuous; $\psi$ is continuous as well. Neither condition contains $k$. For two functions $\phi,\chi$ that obey them, integration by parts gives
\begin{equation}
\langle\phi|H\chi\rangle-\langle H\phi|\chi\rangle
=-\frac{\hbar^2}{2}\sum\left[\phi^*\frac{\chi'}{m}-\frac{\phi'^*}{m}\chi\right],
\end{equation}
where the sum runs over the ends of all layers. The terms from the two sides of each interface cancel, and those at infinity vanish for bound states. Thus $H(k)$ is Hermitian on one set of functions, the same for every $k$.

\section{The slope of a level}

Write $s=k^2$ and $H(s)=H_0+sW$, with $W=\hbar^2/2m(z)$. Let $\psi_0$ be a normalized bound state of $H_0$ with nondegenerate energy $E_0$, a distance $g$ from the rest of the spectrum. The Hellmann-Feynman theorem can be proved without assuming that $\psi$ is differentiable. Take the eigenstate $\psi_s$ of $H(s)$ that grows out of $\psi_0$, and form
\begin{equation}
\langle\psi_0|H(s)-H_0|\psi_s\rangle=[E(s)-E_0]\langle\psi_0|\psi_s\rangle .
\end{equation}
Here $H(s)$ acted to the right and $H_0$ to the left. The left side equals $s\langle\psi_0|W|\psi_s\rangle$, so
\begin{equation}
\frac{E(s)-E_0}{s}=\frac{\langle\psi_0|W|\psi_s\rangle}{\langle\psi_0|\psi_s\rangle}.
\label{eq:finite}
\end{equation}

It remains to show that $\psi_s\to\psi_0$. The operator $W$ is bounded by $w=\hbar^2/2m_{\min}$, where $m_{\min}$ is the smallest mass in the structure. Since $\|(H(s)-E_0)\psi_0\|\le|s|w$, the spectrum of $H(s)$ has a point within $|s|w$ of $E_0$. The continuum moves by no more than $|s|w$ either, so for small $s$ this point is a bound level. Split its normalized state as $\psi_s=c\psi_0+\chi$ with $\chi\perp\psi_0$. The part of $(H_0-E(s))\psi_s=-sW\psi_s$ orthogonal to $\psi_0$ gives
\begin{equation}
(g-|s|w)\,\|\chi\|\le |s|w ,
\end{equation}
because on $\chi$ the operator $H_0-E(s)$ has no spectrum closer to zero than $g-|s|w$. Hence $\|\chi\|\to0$, and the limit of (\ref{eq:finite}) is
\begin{equation}
\frac{dE}{ds}=\langle W\rangle=\frac{\hbar^2}{2}\left\langle\frac1m\right\rangle .
\label{eq:HF}
\end{equation}
The argument can start from any $s$ at which the level is bound and isolated, with the average taken in the state at that $s$.

\section{From slope to mass}

Define the in-plane mass at the subband bottom by the curvature,
\begin{equation}
\frac1{m_\parallel}=\frac1{\hbar^2}\left.\frac{d^2E}{dk^2}\right|_{k=0}.
\end{equation}
The chain rule gives $dE/dk=2k\,dE/ds$, which vanishes at $k=0$. The second derivative there is therefore
\begin{equation}
\left.\frac{d^2E}{dk^2}\right|_0=\lim_{k\to0}\frac{2k\,(dE/ds)}{k}
=2\left.\frac{dE}{ds}\right|_{0}=\hbar^2\left\langle\frac1m\right\rangle_{k=0}.
\end{equation}
The limit exists because the state, and with it the average in (\ref{eq:HF}), is continuous in $s$. With mass $m_w$ in the well and $m_b$ in the barriers, the integral splits into two parts:
\begin{equation}
\boxed{\frac1{m_\parallel}=\int\frac{|\psi_0|^2}{m(z)}\,dz
=\frac{P_w}{m_w}+\frac{P_b}{m_b}},\qquad P_w+P_b=1 .
\label{eq:main}
\end{equation}
Within the model this is an identity, not an approximation for small $P_b$. The change of the wave function with $k$ does not enter the curvature at $k=0$. For a graded alloy the integral form applies directly. If the masses are anisotropic with one principal axis along $z$, the vertical mass determines $\psi_0$ and the in-plane mass stands in the average.

The average of the masses themselves, $\bar m=P_wm_w+P_bm_b$, is a different number. Put $D=P_wm_b+P_bm_w$, so that $m_\parallel=m_wm_b/D$. Then
\begin{align}
\bar m-m_\parallel
&=\frac{(P_wm_w+P_bm_b)(P_wm_b+P_bm_w)-m_wm_b}{D}\nonumber\\
&=\frac{P_wP_b(m_w^2+m_b^2)+(P_w^2+P_b^2)m_wm_b-(P_w+P_b)^2m_wm_b}{D}\nonumber\\
&=\frac{P_wP_b(m_b-m_w)^2}{D}\ge0 .
\end{align}
The error is second order in the mass difference, so a pair of similar masses can hide it.

\section{Finite wave vector}

Away from $k=0$ a useful quantity is the slope mass $m_s(k)=\hbar^2k/(dE/dk)$. From (\ref{eq:HF}), $1/m_s(k)=\langle1/m\rangle_k$: the same average, taken with the state at that $k$.

The lowest level is the minimum of $\langle\phi|H_0|\phi\rangle+s\langle\phi|W|\phi\rangle$ over normalized $\phi$. Each candidate gives a straight line in $s$, and a minimum over straight lines is concave. So $dE/ds$ cannot increase with $s$, and $m_s$ cannot decrease with $k$. In a symmetric well the argument also covers the lowest odd level, with $\phi$ restricted to odd functions.

The mechanism can be read from (\ref{eq:H}). The step between well and barrier is
\begin{equation}
V_0+\frac{\hbar^2k^2}{2}\left(\frac1{m_b}-\frac1{m_w}\right).
\end{equation}
For $m_b>m_w$ it falls with $k$, and weight moves into the heavy barrier. For $m_b<m_w$ it rises, and weight moves into the heavy well.

\section{Formulas for the square well}

Let the well occupy $|z|<L/2$, with $V=0$ inside and $V_0$ outside. At $k=0$,
\begin{equation}
q^2=\frac{2m_wE}{\hbar^2},\qquad \kappa^2=\frac{2m_b(V_0-E)}{\hbar^2}.
\end{equation}
An even state is $\cos qz$ inside and $\cos(qL/2)\,e^{-\kappa(|z|-L/2)}$ outside. Continuity of $\psi'/m$ at $z=L/2$ gives
\begin{equation}
\frac{q}{m_w}\tan\frac{qL}{2}=\frac{\kappa}{m_b}.
\label{eq:match}
\end{equation}
The unnormalized weights are
\begin{align}
N_w&=\int_{-L/2}^{L/2}\cos^2qz\,dz=\frac L2+\frac{\sin qL}{2q},\\
N_b&=2\cos^2\frac{qL}{2}\int_0^\infty e^{-2\kappa t}dt=\frac{\cos^2(qL/2)}{\kappa},
\end{align}
and $P_b=N_b/(N_w+N_b)$. For odd states, $\sin qz$ replaces $\cos qz$. The condition becomes $-(q/m_w)\cot(qL/2)=\kappa/m_b$, the sine term in $N_w$ changes sign, and $N_b=\sin^2(qL/2)/\kappa$.

\subsection{Wide well}

For the ground state of a wide well $q\ll\kappa$, and $\kappa$ tends to $\kappa_0=\sqrt{2m_bV_0}/\hbar$. Set $qL/2=\pi/2-\delta$. Equation (\ref{eq:match}) reads $\tan\delta=m_bq/(m_w\kappa)$, so $\delta\simeq m_bq/(m_w\kappa_0)$. Solving for $q$ gives
\begin{equation}
q\simeq\frac{\pi}{L_e},\qquad L_e=L+\frac{2m_b}{m_w\kappa_0}.
\end{equation}
Also $\sin qL=\sin2\delta\simeq2\delta$, so $N_w\simeq L_e/2$, while $N_b\simeq\delta^2/\kappa_0$. To leading order,
\begin{equation}
P_b\simeq\frac{2\pi^2}{(\kappa_0L_e)^3}\left(\frac{m_b}{m_w}\right)^2 .
\label{eq:wide}
\end{equation}
The barrier weight falls as the inverse cube of the width, and $m_\parallel\to m_w$.

\subsection{Narrow well}

As $L\to0$ the level rises to the barrier edge and $q^2\to2m_wV_0/\hbar^2$. With $\tan(qL/2)\simeq qL/2$, (\ref{eq:match}) gives $\kappa\simeq m_bV_0L/\hbar^2$. Then $N_w\to L$ and $N_b\to1/\kappa$, so $P_w\simeq\kappa L=m_bV_0L^2/\hbar^2\to0$ and $m_\parallel\to m_b$. This is a limit of the equations; an envelope function has no meaning for a layer thinner than an atomic plane.

\section{Worked example}

Take $L=6$ nm, $V_0=0.23$ eV, $m_w=0.067\,m_0$ and $m_b=0.092\,m_0$, where $m_0$ is the free-electron mass. These are rough typical values for GaAs between Al$_{0.3}$Ga$_{0.7}$As barriers. With $\hbar^2/2m_0=0.0381$ eV\,nm$^2$, the lowest root of (\ref{eq:match}) is $E_1=59.12$ meV. Then
\begin{align}
q&=\sqrt{0.067\times0.05912/0.0381}=0.3224\ \mathrm{nm}^{-1},\\
\kappa&=\sqrt{0.092\times0.17088/0.0381}=0.6424\ \mathrm{nm}^{-1}.
\end{align}
The weights are $N_w=4.4492$ nm and $N_b=0.5014$ nm, hence $P_b=0.5014/4.9506=0.1013$. Equation (\ref{eq:main}) gives
\begin{equation}
\frac{m_0}{m_\parallel}=\frac{0.8987}{0.067}+\frac{0.1013}{0.092}
=13.41+1.10=14.51,
\end{equation}
or $m_\parallel=0.0689\,m_0=6.28\times10^{-29}$ g, which is 2.8\% above the well mass.

The second subband lies at 210.5 meV, 19.5 meV below the barrier edge. More than half of its probability is outside the well, $P_b=0.559$, and its mass is $0.0790\,m_0$. Two subbands of one well can thus need different masses. So far above the band edge the constant-mass assumption is poor: the one-gap form introduced below for the first subband gives about $0.087\,m_0$ for the second.

With all other parameters fixed, the ground-state values depend on width as follows.
\begin{center}
\begin{tabular}{ccc}
$L$ (nm) & $P_b$ & $m_\parallel/m_0$\\
2 & 0.494 & 0.0774\\
4 & 0.204 & 0.0709\\
6 & 0.101 & 0.0689\\
10 & 0.0355 & 0.0677\\
20 & 0.0068 & 0.0671
\end{tabular}
\end{center}
For 20 nm, (\ref{eq:wide}) has $\kappa_0=0.745$ nm$^{-1}$ and $L_e=23.7$ nm, and gives $P_b=0.0068$, in agreement with the table.

\section{Numerical evaluation and tests}

The curvature can be found from energies alone, without using any probability. Define $R(h)=2[E(h)-E(0)]/(\hbar^2h^2)$ for a small wave vector $h$. If $E=E_0+ah^2+bh^4$, then
\begin{equation}
\frac{4R(h)-R(2h)}{3}=\frac{2}{\hbar^2}\,\frac{4(a+bh^2)-(a+4bh^2)}{3}=\frac{2a}{\hbar^2},
\end{equation}
which is $1/m_\parallel$ with the quartic term removed. At finite $k$ the matching condition keeps its form, with $q^2=2m_wE/\hbar^2-k^2$ and $\kappa^2=2m_b(V_0-E)/\hbar^2+k^2$.

For a general profile, divide the axis into cells of width $\Delta$ with interfaces on cell edges. Between the centres of cells $j$ and $j+1$ the flux $J=\psi'/m$ is nearly constant, so $\psi_{j+1}-\psi_j=J\Delta(m_j+m_{j+1})/2$. The coupling between neighbours is therefore $-\hbar^2/(2\bar m_j\Delta^2)$ with $\bar m_j=(m_j+m_{j+1})/2$. The term $\hbar^2k^2/2m_j$ goes on the diagonal.

With $h=0.02$ nm$^{-1}$, both the matching condition and the grid give $0.068896\,m_0$ for the first subband and $0.079005\,m_0$ for the second, equal to the weighted average to all printed digits. The grid had $\Delta=0.02$ nm and extended 40 nm to each side. Doubling $\Delta$ moves the first mass by $-3\times10^{-7}m_0$, and shortening each side to 30 nm changes it by less than $10^{-10}m_0$.

In this well $\bar m$ is $0.0695\,m_0$, just 0.9\% too large. A sharper test uses a 4 nm well of depth 0.4 eV with $m_w=0.05\,m_0$ and $m_b=0.25\,m_0$. The grid curvature and (\ref{eq:main}) both give $0.0548\,m_0$, whereas $\bar m=0.0717\,m_0$. With the two masses exchanged, both give $0.226\,m_0$ and $\bar m=0.245\,m_0$.

\section{Energy-dependent mass}

In a real conduction band the mass grows with energy above the band edge. Let $m=m(E,z)$. First treat $E$ inside $m$ as a parameter and call the resulting eigenvalue $\varepsilon(s,E)$. The physical level solves $E=\varepsilon(s,E)$, so
\begin{equation}
\frac{dE}{ds}=\frac{\partial\varepsilon}{\partial s}+\frac{\partial\varepsilon}{\partial E}\frac{dE}{ds}
\quad\Rightarrow\quad
\frac{dE}{ds}=\frac{\partial\varepsilon/\partial s}{1-\partial\varepsilon/\partial E}.
\end{equation}
The numerator is (\ref{eq:HF}) with $m(E,z)$. For the denominator, write the eigenvalue at $k=0$ as
\begin{equation}
\varepsilon=\int\left[\frac{\hbar^2}{2m}|\psi'|^2+V|\psi|^2\right]dz,\qquad\int|\psi|^2dz=1 .
\end{equation}
A change $\delta\psi$ alters this, after integration by parts, by $2\varepsilon\,\mathrm{Re}\int\psi^*\delta\psi\,dz$, which is zero at fixed norm. This form requires no more than continuity of $\delta\psi$, so it remains valid although the condition on $\psi'/m$ now depends on $E$. What survives is the explicit derivative of $1/m$:
\begin{equation}
\frac1{m_\parallel}=\frac{\langle1/m(E)\rangle}{1+\dfrac{\hbar^2}{2}\displaystyle\int\frac{|\psi'|^2}{m^2}\frac{\partial m}{\partial E}dz}.
\label{eq:np}
\end{equation}
If the mass grows with energy, the denominator exceeds one and $m_\parallel$ is larger than the weighted average suggests.

For the 6 nm well use the one-gap form $m_w(E)=m_w(1+E/G_w)$ and $m_b(E)=m_b[1-(V_0-E)/G_b]$, with rough gaps $G_w=1.42$ eV and $G_b=1.80$ eV. The level moves to 60.0 meV, where the local masses are 0.0698 and $0.0833\,m_0$. Their inverse average corresponds to $0.0710\,m_0$, and the denominator is 1.024. The result is $0.0710\times1.024=0.0727\,m_0$, confirmed by the curvature of the matching condition. It is 5.5\% above the constant-mass value, about twice the 2.8\% due to the barriers. The gaps used are room-temperature values; low-temperature gaps of 1.52 and 1.90 eV give 5.1\%, and forms that include the split-off band give between 4.5 and 5.8\%, so only the first digit is significant.

\section{Use for a real GaAs well}

The parameters above lie in the usual range for this material pair, and the assumption that fails most in the estimates made here is that of energy-independent masses. At 300 K, $k_BT=25.9$ meV corresponds to $k=0.216$ nm$^{-1}$. There the slope mass is $0.0690\,m_0$ with constant masses, a change of 0.1\%, but $0.0750\,m_0$ with the one-gap form. That form omits spin terms and further bands, so it gives a size, not a precise correction. In addition, $0.067\,m_0$ is the low-temperature band-edge mass of GaAs; at 300 K it is several per cent smaller, and a room-temperature calculation should start from that smaller value. With rough 300 K masses of 0.063 and $0.088\,m_0$ the constant-mass result falls by 5.7\% to $0.0650\,m_0$ and the one-gap result is $0.0686\,m_0$, so this shift is as large as the energy dependence and of opposite sign.

Two structural effects are smaller. If a sheet of $5\times10^{11}$ cm$^{-2}$ donors on one side gives all its electrons to the well, the field between sheet and well is $4\pi en/\epsilon$ (Gaussian units), or 0.07 MV/cm for $\epsilon=12.9$. Applied at this strength as a uniform tilt across the well, with flat barriers, it raises $m_\parallel$ by 0.1\%. If the barrier on the donor side slopes as well and the electrons screen the field inside the well, the rise is 0.15\% for a donor sheet 2 nm from the well and about 0.165\% for 10 to 20 nm. A width change of 0.28 nm, about one monolayer, shifts it by about 0.25\%.

Coupling to optical phonons also adds mass. In the Fröhlich model, with energy in units of $\hbar\omega$ and momentum $p$ in units of $\sqrt{2m\hbar\omega}$, the second-order shift is
\begin{equation}
\Delta(p)=-c_d\,\alpha\int_0^\infty dq\left\langle\frac1{1+q^2-2pqx}\right\rangle ,
\end{equation}
where $x$ is the cosine of the angle between $\mathbf p$ and $\mathbf q$, averaged over directions. Here $c_3=2/\pi$ in bulk and $c_2=1$ in two dimensions. The $p^2$ term of the integrand is $4q^2\langle x^2\rangle/(1+q^2)^3$, with $\langle x^2\rangle=1/d$ and $\int_0^\infty q^2dq/(1+q^2)^3=\pi/16$. The kinetic energy $p^2$ is thus reduced by the fraction $\alpha/6$ or $\pi\alpha/8$, and to first order the mass rises by the same fraction. The coupling constant is $\alpha=(e^2/\hbar)(1/\epsilon_\infty-1/\epsilon)\sqrt{m/2\hbar\omega}$ in Gaussian units, where $\epsilon$ is the static and $\epsilon_\infty$ the high-frequency permittivity. For $\hbar\omega=36$ meV, $\epsilon=12.9$, $\epsilon_\infty=10.9$ and $m=0.067\,m_0$ it is $\alpha=0.072$, and the increase is 1.2\% in bulk or 2.8\% in two dimensions. A bulk mass measured by cyclotron resonance well below the phonon frequency already contains the bulk part. For a single electron in the 6 nm well, with bulk phonons and all subbands as intermediate states, the same second-order sum gives about 1.8\%, between the two limits. These figures ignore other electrons: at $5\times10^{11}$ cm$^{-2}$ screening weakens the coupling, and a static-screening estimate puts the increase below the bulk value.

Equation (\ref{eq:main}) is therefore the right mass for a constant-mass simulation, but in this well it does not predict a measured mass to the per cent level. It also does not carry over to valence subbands. Their Hamiltonian couples states through terms linear in $k$, which contribute to the energy at order $k^2$ in second order and are absent from the average. The complete numerical output follows.

\section*{Calculated quantities}
\begin{verbatim}
hbar^2/(2 m0) = 0.038100 eV nm^2
Well: width 6.0 nm, barrier 0.23 eV
Masses: well 0.067 m0, barrier 0.092 m0
Subband 1: E = 59.121 meV
  q = 0.32244 /nm, kappa = 0.64236 /nm
  N_w = 4.44918 nm, N_b = 0.50139 nm
  P_w = 0.89872, P_b = 0.10128
  inverse-mass average: m = 0.068896 m0
  from matching-condition curvature: m = 0.068896 m0
  from grid curvature: m = 0.068896 m0
  mean of masses: 0.069532 m0
Subband 2: E = 210.470 meV
  q = 0.60837 /nm, kappa = 0.21716 /nm
  N_w = 3.40025 nm, N_b = 4.31337 nm
  P_w = 0.44081, P_b = 0.55919
  inverse-mass average: m = 0.079005 m0
  from matching-condition curvature: m = 0.079005 m0
  from grid curvature: m = 0.079005 m0
  mean of masses: 0.080980 m0
Subband 1 mass = 6.2760e-29 g
Subband 1 mass above well mass: 2.83 %
Mesh 0.04 instead of 0.02 nm: shift -3.3e-07 m0
Half-box 30 instead of 40 nm: shift 8.2e-12 m0
Width  2.0 nm: P_b = 0.49436, m = 0.07740 m0
Width  4.0 nm: P_b = 0.20426, m = 0.07094 m0
Width  6.0 nm: P_b = 0.10128, m = 0.06890 m0
Width 10.0 nm: P_b = 0.03553, m = 0.06765 m0
Width 20.0 nm: P_b = 0.00680, m = 0.06712 m0
Contrast well 4.0 nm, 0.4 eV, masses 0.05, 0.25 m0:
  P_b = 0.1087; curvature 0.05476, inverse average 0.05476, mean of masses 0.07174 m0
Contrast well 4.0 nm, 0.4 eV, masses 0.25, 0.05 m0:
  P_b = 0.0268; curvature 0.22582, inverse average 0.22581, mean of masses 0.24464 m0
T = 300 K: kT = 25.85 meV, thermal k = 0.2162 /nm
Slope mass at thermal k, constant masses: 0.068955 m0
Gaps used: well 1.42 eV, barrier 1.8 eV
Energy-dependent masses: E1 = 60.025 meV
  local masses: well 0.06983, barrier 0.08331 m0
  inverse average alone 0.07098 m0, denominator 1.02396
  true curvature mass 0.07268 m0 (5.49 % above constant-mass result)
  slope mass at thermal k 0.07498 m0
One-sided sheet 5e+11 /cm2, permittivity 12.9: field 0.0701 MV/cm
  tilted well: P_b = 0.10449, m = 0.068958 m0
Width -/+ 0.28 nm: m = 0.069078 / 0.068735 m0
Phonon 36 meV, high-frequency permittivity 10.9: alpha = 0.0716
  mass increase: bulk 1.19 %, two-dimensional 2.81 %
\end{verbatim}
